# Tiny double-well splittings from the even-odd Wronskian, without subtracting eigenvalues: test program

```python
# Result under test: for a symmetric double well the even-odd splitting is
#   Delta = (hbar^2/2m) psi_e(0) psi_o'(0) / integral_0^inf psi_e psi_o dx,
# and with outward integration through the barrier it keeps its digits when
# the subtraction of two double-precision eigenvalues has lost them all.
# Symbols: V = Vb (1-s^2)^2, s = x/a, a = half-separation of the minima,
# kappa = hbar^2/(2 m a^2), G = Vb/kappa; scaled energies are E/kappa.
# Grid s_j = (j-1/2) h, hopping t = 1/h^2; parity = +1 even, -1 odd.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

mp.mp.dps = 160
BOX = 2.0            # outer wall of the grid, in units of a
SERIES_BOX = 2.2     # outer wall of the power-series reference
GRIDS = (1000, 2000, 4000)


def half_line_matrix(G, N, parity):
    h = BOX / N
    s = (np.arange(N) + 0.5) * h
    t = 1.0 / h**2
    diagonal = 2 * t + G * (1 - s**2)**2
    diagonal[0] -= parity * t
    return s, diagonal, t


def inward_vector(diagonal, t, energy, stop):
    """Recurrence from the outer wall down to index stop."""
    N = len(diagonal)
    c = ((diagonal - energy) / t).tolist()
    chi = [0.0] * N
    chi[N - 1] = 1.0
    chi[N - 2] = c[N - 1]
    for j in range(N - 2, stop, -1):
        chi[j - 1] = c[j] * chi[j] - chi[j + 1]
    return np.array(chi)


def joined_vector(diagonal, t, energy, join):
    """Outward from the centre (first component 1), inward from the wall."""
    c = ((diagonal - energy) / t).tolist()
    psi = [1.0, c[0]]
    for j in range(1, join):
        psi.append(c[j] * psi[j] - psi[j - 1])
    chi = inward_vector(diagonal, t, energy, join)
    tail = chi[join + 1:] * (psi[join] / chi[join])
    return np.concatenate([np.array(psi[:join + 1]), tail])


def solve_parity(G, N, parity, level):
    s, d, t = half_line_matrix(G, N, parity)
    w, v = eigh_tridiagonal(d, -t * np.ones(N - 1), select='i',
                            select_range=(level, level))
    library_energy = float(w[0])
    join = int(np.argmax(np.abs(v[:, 0])))
    energy = library_energy
    for _ in range(3):
        psi = joined_vector(d, t, energy, join)
        residual = ((d[join] - energy) * psi[join]
                    - t * (psi[join - 1] + psi[join + 1]))
        energy += residual * psi[join] / np.dot(psi, psi)
    psi = joined_vector(d, t, energy, join)
    return dict(s=s, d=d, t=t, E=energy, library=library_energy,
                psi=psi, join=join)


def identity_splitting(t, psi_even, psi_odd):
    return 2 * t * psi_even[0] * psi_odd[0] / np.dot(psi_even, psi_odd)


def solve_doublet(G, N, level=0):
    even = solve_parity(G, N, 1, level)
    odd = solve_parity(G, N, -1, level)
    return even, odd, identity_splitting(even['t'], even['psi'], odd['psi'])


def extrapolated_splitting(G, level=0):
    runs = [solve_doublet(G, N, level) for N in GRIDS]
    d1, d2, d4 = [run[2] for run in runs]
    first, second = (4 * d2 - d1) / 3, (4 * d4 - d2) / 3
    return (16 * second - first) / 15, runs


def secant_root(function, start):
    x0, x1 = mp.mpf(start), mp.mpf(start) * (1 + mp.mpf(10)**-7)
    f0, f1 = function(x0), function(x1)
    for _ in range(40):
        if f1 == f0:
            break
        step = -f1 * (x1 - x0) / (f1 - f0)
        x0, f0 = x1, f1
        x1 = x1 + step
        if abs(step) < mp.mpf(10)**-55:
            return x1
        f1 = function(x1)
    raise RuntimeError("high-precision root not converged")


def matrix_reference(even, odd):
    """Difference of high-precision eigenvalues of the same two matrices."""
    roots = []
    for state in (even, odd):
        t = mp.mpf(float(state['t']))
        diagonal = [mp.mpf(float(q)) for q in state['d']]

        def wall_value(energy):
            previous, current = mp.mpf(0), mp.mpf(1)
            for q in diagonal:
                previous, current = current, (q - energy) / t * current - previous
            return current
        roots.append(secant_root(wall_value, state['E']))
    return float(roots[1] - roots[0])


def series_reference(G, even, odd):
    """Difference of high-precision energies of the continuous equation."""
    g, box2 = mp.mpf(float(G)), mp.mpf(SERIES_BOX)**2
    roots = []
    for first_power, state in ((0, even), (1, odd)):
        def wall_value(energy):
            u, u2, u4 = mp.mpf(1), mp.mpf(0), mp.mpf(0)
            total = u
            a0, a2, a4 = (g - energy) * box2, -2 * g * box2**2, g * box2**3
            for k in range(first_power, 2600, 2):
                new = (a0 * u + a2 * u2 + a4 * u4) / ((k + 2) * (k + 1))
                u, u2, u4 = new, u, u2
                total += new
            return total
        roots.append(secant_root(wall_value, state['E']))
    return float(roots[1] - roots[0])


# ---- chosen model parameters -------------------------------------------
mass_u, a_nm, barrier_eV = 16.0, 0.07, 0.30
mass, a = mass_u * const.atomic_mass, a_nm * 1e-9
kappa = const.hbar**2 / (2 * mass * a**2) / const.e      # eV
kB = const.k / const.e                                   # eV/K
h_eVs = const.h / const.e                                # eV s

print(f"mass {mass_u:.1f} u, half-separation {a_nm:.3f} nm")
print(f"main barrier {barrier_eV:.2f} eV")
print(f"kappa = {kappa*1e3:.6f} meV")
print(f"grids N = {GRIDS}, wall at {BOX:.1f} a")

# ---- barrier scan: identity, subtraction, high-precision reference -----
identity_errors, subtraction_errors = [], []
for Vb in (0.05, 0.10, 0.20, barrier_eV):
    G = Vb / kappa
    delta, runs = extrapolated_splitting(G)
    even, odd, delta_fine = runs[-1]
    reference = series_reference(G, even, odd)
    subtraction = odd['library'] - even['library']
    err_identity = abs(delta / reference - 1)
    err_subtraction = abs(subtraction / delta_fine - 1)
    identity_errors.append(err_identity)
    subtraction_errors.append(err_subtraction)
    print(f"Barrier {Vb:.2f} eV: G = {G:.3f}")
    print(f"  splitting, identity    {delta*kappa:.8e} eV")
    print(f"  splitting, reference   {reference*kappa:.8e} eV")
    print(f"  relative error         {err_identity:.1e}")
    print(f"  subtraction, N={GRIDS[-1]}    {subtraction*kappa:.3e} eV")
    print(f"  its relative error     {err_subtraction:.1e}")
    if Vb == 0.05:
        low_runs = runs
assert max(identity_errors) < 1e-6
assert subtraction_errors[0] < 0.05      # subtraction still works here
assert subtraction_errors[-1] > 0.9      # and has no correct digit here

# the loop ends on the main barrier: keep its results
delta_eV = delta * kappa
spacing_eV = np.spacing(even['E']) * kappa
assert delta_eV < spacing_eV
print("Main barrier, details:")
print(f"  doublet energy, N={GRIDS[-1]}  {even['E']*kappa*1e3:.6f} meV")
print(f"  float spacing there    {spacing_eV:.3e} eV")
for N, run in zip(GRIDS, runs):
    print(f"  N={N}: splitting {run[2]*kappa:.8e} eV")

# ---- the discrete identity is exact for the matrix itself --------------
coarse_even, coarse_odd, coarse_delta = runs[0]
matrix_error = abs(coarse_delta / matrix_reference(coarse_even, coarse_odd) - 1)
assert matrix_error < 1e-8
print(f"  same-matrix error, N={GRIDS[0]}: {matrix_error:.1e}")

# ---- all terms of the overlap sum are positive: no cancellation --------
assert np.all(even['psi'] * odd['psi'] > 0)
growth = np.max(even['psi'])
print(f"  even-state peak/centre ratio {growth:.4e}")

# ---- inward integration through the barrier ruins the same identity ----
wrong = identity_splitting(even['t'],
                           inward_vector(even['d'], even['t'], even['E'], 0),
                           inward_vector(odd['d'], odd['t'], odd['E'], 0))
inward_error = abs(wrong / delta_fine - 1)
assert inward_error > 10
print(f"  inward-only relative error {inward_error:.1e}")

# ---- second doublet and level spacing ----------------------------------
delta2, runs2 = extrapolated_splitting(G, level=1)
reference2 = series_reference(G, runs2[-1][0], runs2[-1][1])
assert abs(delta2 / reference2 - 1) < 1e-5
level_spacing = runs2[-1][0]['E'] - even['E']
gap_eV = level_spacing * kappa
print(f"  second doublet splitting {delta2*kappa:.6e} eV")
print(f"  spacing of doublets {gap_eV*1e3:.4f} meV")

# ---- effect of an energy error on the identity -------------------------
shift = 1e-6 * level_spacing
shifted = joined_vector(even['d'], even['t'], even['E'] + shift, even['join'])
changed = identity_splitting(even['t'], shifted, odd['psi'])
sensitivity = abs(changed / delta_fine - 1) / 1e-6
assert sensitivity < 20
print(f"  (dDelta/Delta)/(dE/spacing) = {sensitivity:.3f}")
print(f"  same for subtraction: {level_spacing/delta:.3e}")

# ---- biased well: gap = sqrt(Delta^2 + bias^2), lowest barrier ---------
e0, o0, d0 = low_runs[0]


def position_element(e, o):
    return (np.dot(e['psi'] * e['s'], o['psi'])
            / np.sqrt(np.dot(e['psi'], e['psi']) * np.dot(o['psi'], o['psi'])))


slope = 3 * d0 / (2 * position_element(e0, o0))
s_full = np.concatenate([-e0['s'][::-1], e0['s']])
d_full = 2 * e0['t'] + 0.05 / kappa * (1 - s_full**2)**2 + slope * s_full
w = eigh_tridiagonal(d_full, -e0['t'] * np.ones(len(s_full) - 1),
                     eigvals_only=True, select='i', select_range=(0, 1))
gap_ratio = (w[1] - w[0]) / d0
assert abs(gap_ratio / np.sqrt(10) - 1) < 2e-3
print(f"Bias 3 Delta at 0.05 eV: gap/Delta = {gap_ratio:.5f}")

# ---- sizes of neglected effects, main barrier --------------------------
x_element = position_element(even, odd)
field_equal = delta_eV / (2 * a * x_element)             # V/m, charge e
bias_1MVcm = 2 * a * x_element * 1e8                     # eV
print("Neglected effects, main barrier:")
print(f"  position element {x_element*a_nm:.5f} nm")
print(f"  field with bias = Delta: {field_equal*1e-8:.3e} MV/cm")
print(f"  bias at 1 MV/cm: {bias_1MVcm*1e3:.3f} meV")

heavy_kappa = kappa / 1.1
heavy = extrapolated_splitting(barrier_eV / heavy_kappa)[0] * heavy_kappa
high = extrapolated_splitting(1.1 * barrier_eV / kappa)[0] * kappa
assert heavy < delta_eV and high < delta_eV
print(f"  mass +10%: Delta times {heavy/delta_eV:.4f}")
print(f"  barrier +10%: Delta times {high/delta_eV:.4f}")

weight_10K = delta2 / delta * np.exp(-gap_eV / (kB * 10))
T_equal = gap_eV / (kB * np.log(delta2 / delta))
print(f"  second/first weighted splitting, 10 K: {weight_10K:.2e}")
print(f"  these are equal at {T_equal:.1f} K")

T_room = 300.0
attempt = np.sqrt(8 * barrier_eV * const.e / (mass * a**2)) / (2 * np.pi)
rate = attempt * np.exp(-barrier_eV / (kB * T_room))
well_length = a * quad(lambda s: np.exp(-barrier_eV * (1 - s**2)**2
                                        / (kB * T_room)), 0, 2.5,
                       points=[1.0])[0]
flux_rate = (np.sqrt(const.k * T_room / (2 * np.pi * mass))
             * np.exp(-barrier_eV / (kB * T_room)) / well_length)
assert abs(rate / flux_rate - 1) < 0.05
T_cross = barrier_eV / (kB * np.log(attempt * h_eVs / delta_eV))
print(f"  attempt frequency {attempt:.4e} Hz")
print(f"  classical over-barrier rate at 300 K: {rate:.3e} 1/s")
print(f"  flux-integral rate at 300 K: {flux_rate:.3e} 1/s")
print(f"  Delta/h = {delta_eV/h_eVs:.4e} Hz")
print(f"  classical over-barrier rate = Delta/h at {T_cross:.1f} K")
print("all assertions hold")
```

Printed output:

```
mass 16.0 u, half-separation 0.070 nm
main barrier 0.30 eV
kappa = 0.266592 meV
grids N = (1000, 2000, 4000), wall at 2.0 a
Barrier 0.05 eV: G = 187.553
  splitting, identity    1.91198321e-09 eV
  splitting, reference   1.91198321e-09 eV
  relative error         9.2e-12
  subtraction, N=4000    1.912e-09 eV
  its relative error     1.5e-04
Barrier 0.10 eV: G = 375.105
  splitting, identity    1.69885258e-12 eV
  splitting, reference   1.69885258e-12 eV
  relative error         1.1e-13
  subtraction, N=4000    2.131e-12 eV
  its relative error     2.5e-01
Barrier 0.20 eV: G = 750.211
  splitting, identity    6.54292237e-17 eV
  splitting, reference   6.54292237e-17 eV
  relative error         2.7e-11
  subtraction, N=4000    0.000e+00 eV
  its relative error     1.0e+00
Barrier 0.30 eV: G = 1125.316
  splitting, identity    2.42981062e-20 eV
  splitting, reference   2.42981062e-20 eV
  relative error         2.0e-10
  subtraction, N=4000    0.000e+00 eV
  its relative error     1.0e+00
Main barrier, details:
  doublet energy, N=4000  17.750396 meV
  float spacing there    3.788e-18 eV
  N=1000: splitting 2.44192109e-20 eV
  N=2000: splitting 2.43283348e-20 eV
  N=4000: splitting 2.43056604e-20 eV
  same-matrix error, N=1000: 9.2e-13
  even-state peak/centre ratio 1.2792e+09
  inward-only relative error 7.3e+14
  second doublet splitting 1.190471e-17 eV
  spacing of doublets 34.9400 meV
  (dDelta/Delta)/(dE/spacing) = 3.016
  same for subtraction: 1.438e+18
Bias 3 Delta at 0.05 eV: gap/Delta = 3.16228
Neglected effects, main barrier:
  position element 0.06920 nm
  field with bias = Delta: 1.756e-18 MV/cm
  bias at 1 MV/cm: 13.840 meV
  mass +10%: Delta times 0.1102
  barrier +10%: Delta times 0.1212
  second/first weighted splitting, 10 K: 1.21e-15
  these are equal at 65.5 K
  attempt frequency 8.6496e+12 Hz
  classical over-barrier rate at 300 K: 7.893e+07 1/s
  flux-integral rate at 300 K: 7.752e+07 1/s
  Delta/h = 5.8753e-06 Hz
  classical over-barrier rate = Delta/h at 83.2 K
all assertions hold
```
